# Why the Si-H Bond-Breaking Exponent Need Not Count Vibrational Levels

Suppose that the breaking rate of a Si-H bond is known at a drain current of 0.5 mA/µm and is wanted at 0.1 mA/µm. The bond breaks after ten vibrational quanta, so one assumes that the rate varies as the tenth power of the current. The fivefold reduction then lowers the predicted rate by $5^{10}\approx 9.8\times10^6$. In the model worked out below, which also has ten steps, the rate falls by a factor of only about 3400. The tenth-power extrapolation overstates the lifetime at the lower current by a factor of nearly 3000. The reverse inference fails too: an exponent near five would be read as a five-step bond, with half the true energy.

The error lies in equating the number of levels climbed with the number of electrons needed to climb them. If one electron can deliver two quanta, the two numbers differ.

## The ladder and its rates

Label the bound levels by $n=0,1,\dots,9$. A jump to level 10 or higher breaks the bond, and repair is left out. Three kinds of process could change $n$: electron-induced jumps, relaxation and thermal excitation. The last is absent for now.

The current $I$ is varied at a fixed electron energy distribution, so each electron-induced rate is proportional to $I$. An electron can transfer one or two quanta, but not more. Let $S$ be the electron-induced rate of $0\to1$, $\eta S$ that of $0\to2$, and $\gamma$ the relaxation rate of $1\to0$. The number $\eta$ is independent of current.

The other rates follow from harmonic matrix elements. With $q\propto a+a^\dagger$, a coupling linear in $q$ gives
$$|\langle n+1|q|n\rangle|^2\propto n+1 .$$
A coupling quadratic in $q$ changes $n$ by two through $(a^\dagger)^2$, so
$$|\langle n+2|q^2|n\rangle|^2\propto (n+1)(n+2).$$
At $n=0$ this product is 2, and dividing by it refers the rate to $\eta S$. Hence
$$k_{n\to n+1}=(n+1)S,\qquad k_{n\to n+2}=\frac{(n+1)(n+2)}{2}\,\eta S .$$
Relaxation by a linear coupling to the surroundings has rate $n\gamma$ for $n\to n-1$. Electrons also cause downward jumps. These are given the same strengths as the reverse upward jumps, namely $nS$ and $n(n-1)\eta S/2$.

Let $T_n$ be the mean time to break from level $n$. The breaking rate is defined as $R=1/T_0$.

## The counter-example: ten steps, exponent five

Divide the history of the bond into cycles. A cycle starts in level 0 and ends when the bond either returns to level 0 or breaks. Let $C$ be the mean duration of a cycle and $p$ the probability that it ends in breaking. After one cycle the bond is back at its starting point with probability $1-p$, so
$$T_0=C+(1-p)T_0\quad\Longrightarrow\quad T_0=\frac{C}{p},\qquad R=\frac{p}{C}. \tag{1}$$

At low current almost all of a cycle is spent waiting in level 0. The total exit rate from that level is $S+\eta S$, so $1/C\to(1+\eta)S$.

Now count electrons. Relaxation never raises $n$, and an electron raises it by at most two. With $e$ electron events the bond therefore reaches at most level $2e$, and breaking requires
$$2e\ge10,\qquad e\ge5 .$$
Five events suffice only if each adds two quanta and nothing is lost between them. This leaves one path:
$$0\to2\to4\to6\to8\to10 .$$

The first jump of a cycle is $0\to2$ with probability $\eta S/[(1+\eta)S]=\eta/(1+\eta)$, which does not depend on current. At each later level, the jump must occur before relaxation. At level 2, for instance, its probability tends to $k_{2\to4}/(2\gamma)$, because the electron-induced exits are negligible beside $2\gamma$. Thus
$$p\to\frac{\eta}{1+\eta}\;\frac{k_{2\to4}}{2\gamma}\,\frac{k_{4\to6}}{4\gamma}\,\frac{k_{6\to8}}{6\gamma}\,\frac{k_{8\to10}}{8\gamma}.$$
Every other breaking path has at least six electron events, and the proof below shows that their total contribution to $p$ is smaller by a factor of order $I$. Multiplication by $1/C$ cancels $1+\eta$ and turns the first factor into $\eta S=k_{0\to2}$:
$$R\to\frac{k_{0\to2}\,k_{2\to4}\,k_{4\to6}\,k_{6\to8}\,k_{8\to10}}{(2\gamma)(4\gamma)(6\gamma)(8\gamma)} .$$
The numerator is
$$\frac{(1\cdot2)(3\cdot4)(5\cdot6)(7\cdot8)(9\cdot10)}{2^5}(\eta S)^5=\frac{10!}{32}(\eta S)^5=113400\,(\eta S)^5,$$
and the denominator is $384\,\gamma^4$. Therefore
$$\boxed{R\to295.3125\,\frac{\eta^5S^5}{\gamma^4}\qquad(I\to0)} \tag{2}$$
Since $S\propto I$, the limiting exponent is five, although the ladder has ten steps.

If $\eta=0$, the shortest path visits every level. The same argument gives
$$R\to\frac{10!\,S^{10}}{9!\,\gamma^9}=10\,\frac{S^{10}}{\gamma^9}, \tag{3}$$
which is the origin of the level-counting rule. The rule belongs to one-quantum jumps.

Solving the full first-passage equations
$$\sum_m k_{n\to m}(T_n-T_m)=1,\qquad T_{\rm broken}=0,$$
at $S/\gamma=10^{-12}$ gives slopes $d\ln R/d\ln I$ of 5.0000 for $\eta=0.1$ and 10.0000 for $\eta=0$. The coefficients obtained are 295.3125 and 10.0000.

## The correct general statement

Harmonic rates are not essential. Consider bound levels $0,\dots,N-1$ with these properties:

- Level 0 has no current-independent exit, but electrons can excite it.
- Each excited level has a nonzero total current-independent exit rate $\Gamma_n$. Such exits either lower $n$ or break the bond.
- All other transitions have rates proportional to $I$, and at least one path leads from level 0 to breaking.

**Statement.** As $I\to0$, $R/I^{e_*}$ tends to a finite positive constant, where $e_*$ is the smallest number of current-driven events on any path from level 0 to breaking.

**Proof.** Let $\kappa_nI$ be the total current-driven exit rate from level $n$. In an excited level, the probability that the next event is current-driven is
$$\frac{\kappa_nI}{\Gamma_n+\kappa_nI}\le aI,\qquad a=\max_{n\ge1}\frac{\kappa_n}{\Gamma_n}.$$

*Every additional electron costs a factor $I$.* After a current-driven event, follow the bond until the next such event, return to level 0, or breaking. During this run only current-independent events occur, and they lower $n$ unless they break the bond. The run thus visits at most $N-1$ excited levels. The probability that it ends with another current-driven event is therefore at most
$$\epsilon=(N-1)aI .$$
This holds whatever happened earlier in the cycle. The probability that a cycle contains at least $j$ current-driven events is then at most $\epsilon^{j-1}$, since the first event is certain.

*The breaking probability.* No path breaks the bond with fewer than $e_*$ current-driven events. All paths with more than $e_*$ contribute together at most $\epsilon^{e_*}$, which is of order $I^{e_*}$. Paths with exactly $e_*$ events are finite in number, because each run between events is finite. On such a path:

1. The first event has a probability independent of $I$, because all exits from level 0 scale alike.
2. Each of the $e_*-1$ later current-driven events, with rate $bI$, has probability $bI/(\Gamma_n+\kappa_nI)=(b/\Gamma_n)I[1+O(I)]$.
3. Each current-independent event has a probability that tends to a positive constant.

Hence
$$p=AI^{e_*-1}+O(I^{e_*}),\qquad A>0 .$$

*The cycle time.* The mean wait in level 0 is $1/(\kappa_0I)$. Once $\epsilon\le1/2$, the mean number of current-driven events in a cycle is at most $1+\epsilon+\epsilon^2+\dots\le2$. The run after each lasts on average at most $(N-1)/\Gamma_{\min}$, where $\Gamma_{\min}$ is the smallest $\Gamma_n$. The excited part of a cycle therefore has a bounded mean duration, and
$$\frac1C=\kappa_0I\,[1+O(I)].$$
Equation (1) now gives
$$R=\kappa_0A\,I^{e_*}[1+O(I)],$$
as stated. $\blacksquare$

For a ladder of $N$ steps with current-driven jumps of at most $g$ quanta, and current-independent exits that only lower $n$, $e_*\ge N/g$. If the required $g$-quantum jumps have nonzero rates, including a last jump that may overshoot, then $e_*=\lceil N/g\rceil$. For $N=10$ this is ten, five and four for $g=1,2,3$.

For $N=10$ and $g=2$, the unique shortest path gives, for any relaxation pattern,
$$R\to\frac{\prod_{n=0,2,4,6,8}k_{n\to n+2}}{\Gamma_2\Gamma_4\Gamma_6\Gamma_8}.$$
This product was tested against the first-passage equations for five sets of random rates. Relaxation could go to any lower level, and upward rates were about $10^{-12}$ of the downward ones. The relative differences were below $10^{-8}$.

The hypotheses have work to do. Without relaxation all rates are proportional to $I$; changing the current merely rescales time, and the exponent is one.

## How low must the current be?

The limiting exponent says nothing about where the limit begins. If double jumps are weak, single jumps can dominate at accessible currents. To describe the change, put $x=S/\gamma$ and let $x$ and $\eta$ both be small, with any ratio between them.

Before breaking, nearly all population is in level 0. Let $h_n$ be the leading-order population of level $n$ relative to level 0. It is of order $n$ in the small quantities, since a single jump costs $x$ and a double jump costs $\eta x$. In the balance for level $n$, electron-induced losses are small beside $n\gamma h_n$, and inflow from higher levels is of higher order. What remains is
$$n\gamma h_n=nS\,h_{n-1}+\frac{n(n-1)}2\eta S\,h_{n-2}.$$
Division by $n\gamma$ gives
$$h_n=xh_{n-1}+(n-1)b\,h_{n-2},\qquad b=\frac{\eta x}{2},\quad h_0=1,\quad h_1=x.$$
The flow into level 10 is
$$R=10S\,h_9+45\eta S\,h_8=10\gamma\,(xh_9+9b\,h_8)=10\gamma h_{10}.$$
The overshoot from 9 to 11 has $5.5\,\eta$ times the rate of the single jump from 9 and is dropped, which requires $\eta$ to be well below 0.2.

To solve the recurrence, define $H(t)=\sum_n h_nt^n/n!$. Multiplying the recurrence for $h_{n+1}$ by $t^n/n!$ and summing yields $H'=(x+bt)H$. With $H(0)=1$,
$$H(t)=e^{xt}e^{bt^2/2}.$$
The coefficient of $t^{10}/10!$ is
$$h_{10}=\sum_{m=0}^{5}\frac{10!}{m!\,(10-2m)!\,2^m}\,x^{10-2m}b^m. \tag{4}$$
Here $m$ counts double jumps. The remaining $10-2m$ quanta come from single jumps, so a term contains $10-m$ electron events and varies as $I^{10-m}$. The local exponent is
$$\frac{d\ln R}{d\ln I}=10-\langle m\rangle,$$
where the average uses the terms of (4) as weights. In this regime the exponent is the mean number of electron events on the contributing paths. It need not be an integer.

The terms with $m=5$ and $m=4$ are $945b^5$ and $4725x^2b^4$. Their ratio is $5x^2/b=10x/\eta$, so near the limit
$$R\simeq295.3\,\frac{\eta^5S^5}{\gamma^4}\left(1+10\frac{x}{\eta}+\dots\right),\qquad
\frac{d\ln R}{d\ln I}\simeq5+10\frac{x}{\eta}. \tag{5}$$
For small $\eta$, exponent five thus requires $x\ll\eta/10$; $x<\eta$ is not enough. At $\eta=0.1$ the excess over five near the limit is already about half as large again as (5) gives. The full sum (4) gives 5.093 at $x/\eta=0.01$, 5.600 at 0.1, 6.835 at 1 and 8.723 at 10. An exponent near seven can therefore come from a ten-step ladder.

## A numerical example

Take a short-channel silicon n-MOSFET at 77 K with a drain bias of 0.6 V. The quantum is 0.25 eV, and ten steps make 2.5 eV. A current of 0.5 mA/µm flows in a layer 5 nm thick, so the current density is
$$J=\frac{0.5\times10^{-3}\ \mathrm A}{(10^{-4}\ \mathrm{cm})(5\times10^{-7}\ \mathrm{cm})}=1.0\times10^7\ \mathrm{A/cm^2}.$$
With an excitation cross section $\sigma=10^{-19}\ \mathrm{cm^2}$ and elementary charge $q_e$,
$$S=\frac{\sigma J}{q_e}=6.24\times10^6\ \mathrm{s^{-1}}.$$
Taking $\gamma=10^{10}\ \mathrm{s^{-1}}$ and $\eta=0.1$ gives $x=6.24\times10^{-4}$. Equation (2) becomes
$$R\simeq295.3\times10^{10}\times(6.24\times10^{-5})^5\ \mathrm{s^{-1}}=2.80\times10^{-9}\ \mathrm{s^{-1}}.$$
Here $x/\eta=0.0062$, and the sum (4) raises the estimate to $2.97\times10^{-9}\ \mathrm{s^{-1}}$. The full rate equations give $3.06\times10^{-9}\ \mathrm{s^{-1}}$, a mean lifetime of about 10 years. The last 3% comes from what (4) drops, such as overshoots and paths that relax and climb again. The slowest decay rate of the full rate matrix agrees with $R$ to better than one part in a million, so $R$ is also the long-time decay rate.

The local exponent is 5.09. It is 5.02 at 0.1 mA/µm and 5.29 at 2 mA/µm. With single jumps alone the rate at 0.5 mA/µm would be $8.9\times10^{-22}\ \mathrm{s^{-1}}$, more than twelve orders of magnitude lower. A double-jump strength of one tenth thus controls the breaking almost entirely.

At the same current, $\eta=0.01$ gives an exponent of 5.45 and $\eta=0.001$ gives 6.52. All three ladders have limiting exponent five, but at this current the weakest is far from its limit.

## Thermal excitation and other ways out

At temperature $T$, thermal excitation adds upward rates $(n+1)N\gamma$, where $N=1/(e^{\hbar\omega/k_BT}-1)$ and $\hbar\omega$ is the quantum. Relaxation becomes $n(N+1)\gamma$. For small $N$ the derivation of (4) is unchanged except that a single step has weight $x+N$ instead of $x$; $b$ still contains $x$ alone. At zero current only $m=0$ survives, and
$$R(I=0)\simeq10\gamma N^{10}>0 .$$
The true zero-current exponent is then zero.

An intermediate range with exponent near five can remain. The ratio of the $m=4$ to the $m=5$ term is now
$$\frac{10(x+N)^2}{\eta x}=\frac{10x}{\eta}+\frac{20N}{\eta}+\frac{10N^2}{\eta x}.$$
For the path of five double jumps to dominate, all three parts must be small, so the current can be too low as well as too high. At 300 K, $N=6.3\times10^{-5}$, and the example's rate rises by only 1.5%, with $\gamma$ held fixed. At 398 K, $N=6.8\times10^{-4}$ exceeds $x$; the rate is 23% above its 77 K value, yet the exponent is 5.01, nearer to five than in the cold. In the cold the $m=4$ term has slope six and raises the exponent. With thermal steps, term $m$ has slope $m+(10-2m)x/(x+N)$, which for $N>x$ is at most five for every $m$. The small excess over five comes from processes that (4) drops. An exponent close to five does not prove that thermal excitation is absent.

Three-quantum jumps need 0.75 eV, more than the 0.6 eV supplied by the bias. Suppose their strength is $\eta^2$ relative to $S$, reduced by the thermal tail $e^{-0.15\,\mathrm{eV}/k_BT}$. They then change nothing visible at 77 K and add 8% to the rate at 300 K. If the energy restriction is removed at 77 K, the rate rises about 2000-fold and the exponent becomes 4.04. Exponent five therefore belongs to a window of electron energy. Even a weak tail of three-quantum jumps makes the strict limit four when thermal excitation is absent.

Tunnelling can also shorten the path. For a parabolic barrier with an assumed barrier quantum of 0.1 eV, the estimated leak from level 8, 0.5 eV below the top, is $1.4\ \mathrm{s^{-1}}$. The double jump from that level has rate $45\eta S=2.8\times10^7\ \mathrm{s^{-1}}$. Leaks from all levels together raise the example's rate by 0.2%, almost all of it from level 9. A leak from level 0, however small, violates the first hypothesis of the general statement and makes the strict zero-current exponent zero, though only at currents far below those considered here. The level-8 leak would match the double jump only near $2.4\times10^{-8}$ mA/µm.

A single electron above 2.5 eV might break the bond directly, with exponent one at a fixed energy distribution. With the same cross section, a fraction $4.9\times10^{-16}$ of such electrons would match the ladder rate. A thermal tail above the bias supplies about $10^{-32}$ at 300 K. Electron-electron scattering can enlarge the tail, and its size is not calculated here.

## What this says about a real bond

A Si-H stretching quantum near 0.25 eV is realistic. An energy of roughly 2.5 to 3 eV is of the size of activation energies reported for hydrogen release at the Si/SiO$_2$ interface; it is not the cost of removing a free H atom, which for silane is about 3.8 to 3.9 eV. The current is of the order carried by a short transistor in its on state. The bias and temperature are lower than in ordinary logic use. The values of $\sigma$, $\gamma$ and $\eta$ are round assumptions, and (2) magnifies their uncertainty: doubling $\sigma$ multiplies the limiting rate by 32, and halving $\gamma$ at fixed $S$ multiplies it by 16. The ten-year lifetime is therefore an illustration and not a prediction for a device.

The levels of a real bond are also not equally spaced. A Morse well with the same first quantum and the same depth above level 0 has 20 bound levels, not ten. If electrons can raise it by at most two levels, at least ten events are needed, and without thermal excitation the limiting exponent doubles to ten. If instead a jump is limited only by the 0.6 eV available, five events suffice, because the upper levels crowd together. In the first case the rate at low current would fall much faster than in the example. The count of ten holds only at zero temperature, however: the four highest Morse levels are bound by only 80, 41, 15 and 2 meV, against $k_BT=6.6$ meV at 77 K, so thermal steps replace some electron events. With the harmonic rate factors and a thermal occupation for each gap, the exponent at 0.5 mA/µm is 10.2 at zero temperature, 9.1 at 77 K and 6.1 at 300 K.

A measured exponent therefore does not determine a number of levels. Without thermal excitation, exponent ten fits a ten-step ladder with single jumps or a twenty-level Morse well with double jumps. To infer the ladder, one must know which jumps the electrons can cause, and whether the data lie in the low-current limit while thermal excitation is still negligible. The electron energy distribution must also stay fixed as the current changes. In a transistor, a change of bias generally alters both, and the measured exponent then includes the change in the distribution. The complete figures are in the numerical output.

## Computed values

```
Limit exponent, one-quantum jumps only: 10.0000
Limit exponent, two-quantum jumps allowed: 5.0000
Limit exponent, three-quantum jumps allowed: 4.0000
Limit exponent, no relaxation: 1.0000
Limit exponent, thermal excitation on: 0.0000
Coefficient of eta^5 S^5/gamma^4: 295.3125
Coefficient of S^10/gamma^9, single jumps: 10.0000
Crossover, small eta: S/(gamma eta), local exponent
  0.001  5.010
  0.01  5.093
  0.1  5.600
  1  6.835
  10  8.723
Quantum 0.25 eV, ladder 2.5 eV, bias 0.6 V
Temperature 77 K, channel 5 nm
Current 0.5 mA/um, density 1.000e+07 A/cm2
Cross section 1.0e-19 cm2, eta 0.1
S 6.2415e+06 1/s, gamma 1.0e+10 1/s, S/gamma 6.2415e-04
Full rate 3.0612e-09 1/s, lifetime 10.36 years
Fifth-power law 2.7972e-09 1/s, path sum 2.9733e-09 1/s
Rate with single jumps only 8.910e-22 1/s
Current (mA/um), rate (1/s), local exponent at 77 K
  0.01  8.968e-18  5.002
  0.1  9.119e-13  5.018
  0.5  3.061e-09  5.087
  2  3.973e-06  5.288
eta, rate (1/s), local exponent at 0.5 mA/um, 77 K
  0.1  3.061e-09  5.087
  0.01  4.780e-14  5.448
  0.001  3.888e-18  6.515
T (K), occupation, rate (1/s), exponent, zero-current rate (1/s)
  77  4.34e-17  3.061e-09  5.087  2.3e-153
  300  6.31e-05  3.107e-09  5.085  1.0e-31
  398  6.83e-04  3.773e-09  5.014  2.2e-21
Three-quantum jumps: case, rate / rate without them, exponent
  77 K tail  1  5.087
  300 K tail  1.0776  5.068
  77 K, no cut  2002.8  4.039
Barrier quantum 0.1 eV: level-8 leak 1.37e+00 1/s
Rate with tunnelling / rate without: 1.00199
Exponent with tunnelling: 5.087
Level-8 leak equals double jump at 2.4e-08 mA/um
Hot-electron fraction that would match the rate: 4.90e-16
Thermal-tail fraction above 2.5 eV at 300 K: 1.2e-32
Morse well of same depth: 20 bound levels
Morse, least events with two-level jumps: 10
Morse, least events if only 0.6 eV limits a jump: 5
```
